# Switched fraction of a ferroelectric with randomly placed nuclei: a program that tests the result

```python
# Result under test: for randomly placed nuclei and constant wall speed v,
# the switched fraction is c = 1 - exp(-A), with
#   A = N S (v t)^d                  for N pre-existing nuclei per d-volume,
#   A = J S v^d t^(d+1) / (d+1)      for a steady nucleation rate J.
# S is the volume of the domain shape at unit reach, d the dimension and
# t the time after the field step. Times are in us and lengths in um
# in the kinetic part, so that a speed of 1 um/us equals 1 nm/ns.
import numpy as np
from math import pi, gamma, exp, log, sqrt
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid

rng = np.random.default_rng(12345)


def extended(d, shape, N, J, t, v=1.0):
    return shape * v**d * (N * t**d + J * t**(d + 1) / (d + 1))


def separation(a, b, side, square=False):
    gap = np.abs(a[:, None, :] - b[None, :, :])
    gap = np.minimum(gap, side - gap)      # periodic; side=inf means open
    if square:
        return gap.max(axis=-1)
    return np.sqrt((gap**2).sum(axis=-1))


def check_mean(samples, expected):
    samples = np.asarray(samples)
    error = samples.std(axis=0, ddof=1) / sqrt(len(samples))
    # 4.5 standard errors: sampling noise of the simulation
    assert np.all(np.abs(samples.mean(axis=0) - expected) < 4.5 * error)
    return samples.mean(axis=0)


# ---- simulated growth, v = 1, observation times up to 1 ----
print("SIMULATED GROWTH (dimensionless, v = 1)")
times = np.array([0.5, 0.75, 1.0])
box = {1: 20.0, 2: 6.0, 3: 4.0}
cases = [("1D pre-existing", 1, 1.25, 0.0, False, 1),
         ("2D pre-existing", 2, 0.8, 0.0, False, 2),
         ("3D pre-existing", 3, 0.6, 0.0, False, 3),
         ("1D steady", 1, 0.0, 2.5, False, 2),
         ("2D steady", 2, 0.0, 2.4, False, 3),
         ("3D steady", 3, 0.0, 2.4, False, 4),
         ("2D steady, squares", 2, 0.0, 1.8, True, 3),
         ("2D both sources", 2, 0.4, 1.2, False, None)]
for name, d, N, J, square, claimed in cases:
    side = box[d]
    shape = 2.0**d if square else pi**(d / 2) / gamma(d / 2 + 1)
    covered = []
    for run in range(2500):
        n_old = rng.poisson(N * side**d)
        n_new = rng.poisson(J * side**d)
        births = np.concatenate([np.zeros(n_old), rng.random(n_new)])
        sites = rng.random((n_old + n_new, d)) * side
        points = rng.random((40, d)) * side
        reach = separation(points, sites, side, square)
        arrival = np.min(births + reach, axis=1, initial=np.inf)
        covered.append((arrival[:, None] <= times).mean(axis=0))
    A = extended(d, shape, N, J, times)
    mean = check_mean(covered, 1 - np.exp(-A))
    seen = -np.log(1 - mean)
    slope = log(seen[-1] / seen[0]) / log(times[-1] / times[0])
    target = claimed
    if claimed is None:
        target = log(A[-1] / A[0]) / log(times[-1] / times[0])
    assert abs(slope - target) < 0.15      # sampling noise of the slope
    print(f"{name}: n sim {slope:.2f}, theory {target:.2f}; "
          f"c(1) {mean[-1]:.3f}, {1 - exp(-A[-1]):.3f}")

# ---- phantom nuclei: harmless for linear, not for parabolic growth ----
changed = {"linear": 0, "parabolic": 0}
phantoms = {"linear": 0, "parabolic": 0}
for run in range(40):
    count = rng.poisson(2.4 * 36)
    births = np.sort(rng.random(count))
    sites = rng.random((count, 2)) * 6
    points = rng.random((200, 2)) * 6
    between = separation(sites, sites, 6.0)
    to_point = separation(points, sites, 6.0)
    for law, power in (("linear", 1), ("parabolic", 2)):
        keep = np.zeros(count, dtype=bool)
        for i in range(count):
            reached = births[keep] + between[keep, i]**power
            keep[i] = np.all(reached > births[i])
        every = births + to_point**power
        with_all = np.min(every, axis=1, initial=np.inf)
        real = np.min(every[:, keep], axis=1, initial=np.inf)
        differs = (with_all < real - 1e-12) & (with_all < 1)
        changed[law] += int(differs.sum())
        phantoms[law] += int((~keep).sum())
assert phantoms["linear"] > 0 and changed["linear"] == 0
assert changed["parabolic"] > 0
for law in changed:
    print(f"{law} growth: {phantoms[law]} phantoms, "
          f"{changed[law]} of 8000 points altered")

# Regular square lattice of nuclei at first contact of the discs
grid = (np.arange(800) + 0.5) / 800 - 0.5
lattice = np.mean(grid[:, None]**2 + grid[None, :]**2 <= 0.25)
random_law = 1 - exp(-extended(2, pi, 1.0, 0.0, 0.5))
assert abs(lattice - pi / 4) < 1e-3 and lattice > random_law + 0.1
print(f"Discs touching: c lattice {lattice:.3f}, random {random_law:.3f}")

# ---- worked example: lateral growth in a PZT gate capacitor ----
v, N, J = 1.0, 10.0, 50.0             # um/us, 1/um^2, 1/(um^2 us)
thick_nm, gate_um = 100.0, 2.0
Ps_uC, drive = 60.0, 5.0              # uC/cm^2, V
print("EXAMPLE INPUTS (round, roughly typical)")
print(f"Wall speed {v:.1f} nm/ns; film {thick_nm:.0f} nm")
print(f"Nuclei N {N:.0f} /um^2; rate J {J:.0f} /(um^2 us)")
print(f"Gate side {gate_um:.1f} um; Ps {Ps_uC:.0f} uC/cm^2; "
      f"drive {drive:.1f} V")
t_pre = 1 / (v * sqrt(pi * N))
t_steady = (3 / (pi * J * v**2))**(1 / 3)
assert abs(extended(2, pi, N, 0, t_pre, v) - 1) < 1e-12
assert abs(extended(2, pi, 0, J, t_steady, v) - 1) < 1e-12
print("KINETIC RESULTS")
print(f"t0: pre-existing {1e3*t_pre:.1f} ns, steady {1e3*t_steady:.1f} ns")
for t in (0.05, 0.1, 0.2, 0.3, 0.4):
    c_pre = 1 - exp(-extended(2, pi, N, 0, t, v))
    c_steady = 1 - exp(-extended(2, pi, 0, J, t, v))
    print(f"t {1e3*t:.0f} ns: c pre {c_pre:.4f}, steady {c_steady:.4f}")

fine = np.linspace(0, 1, 200001)
peak_current = 0.0
for name, n, t0, density, rate in (("pre", 2, t_pre, N, 0),
                                   ("steady", 3, t_steady, 0, J)):
    fraction = 1 - np.exp(-extended(2, pi, density, rate, fine, v))
    speed = np.gradient(fraction, fine)
    k = int(np.argmax(speed))
    t_peak = t0 * ((n - 1) / n)**(1 / n)
    product = (n - 1) * exp(-(n - 1) / n)
    assert abs(fine[k] - t_peak) < 2e-4
    assert abs(fine[k] * speed[k] - product) < 1e-3
    current = 2 * Ps_uC * product / t_peak       # uC/cm^2/us = A/cm^2
    peak_current = max(peak_current, current)
    print(f"Peak {name}: {1e3*t_peak:.1f} ns, {current:.0f} A/cm^2, "
          f"t*rate {product:.4f}")
t = 0.2
A_old = extended(2, pi, N, 0, t, v)
A_new = extended(2, pi, 0, J, t, v)
mixed_n = 2 + A_new / (A_old + A_new)
step = 1e-4
numeric = (log(extended(2, pi, N, J, t * exp(step), v))
           - log(extended(2, pi, N, J, t * exp(-step), v))) / (2 * step)
assert abs(mixed_n - numeric) < 1e-6
print(f"Both sources at 200 ns: local exponent {mixed_n:.3f}")

# ---- neglected geometry ----
print("NEGLECTED EFFECTS: GEOMETRY (pre-existing nuclei)")


def finite_gate(N, L, R):
    u, w = np.polynomial.legendre.leggauss(80)
    s, ws = np.polynomial.legendre.leggauss(60)
    pos = (u + 1) * L / 4
    x, y = pos[:, None, None], pos[None, :, None]
    low, high = np.maximum(0, x - R), np.minimum(L, x + R)
    xp = low + (high - low) * (s + 1) / 2
    half = np.sqrt(np.maximum(R**2 - (xp - x)**2, 0))
    height = np.minimum(L, y + half) - np.maximum(0, y - half)
    area = (high - low)[..., 0] / 2 * (height * ws).sum(axis=-1)
    return 1 - (w / 2) @ np.exp(-N * area) @ (w / 2)


R0 = v * t_pre
small = 0.5
thick = thick_nm / 1000
z = (np.arange(20000) + 0.5) / 20000 * thick
slow_forward = 1 - np.mean(np.exp(-pi * N * np.maximum(R0**2 - z**2, 0)))
gate_runs, never_runs, film_runs = [], [], []
for run in range(4000):
    sites = rng.random((rng.poisson(N * small**2), 2)) * small
    points = rng.random((40, 2)) * small
    near = np.min(separation(points, sites, np.inf), axis=1, initial=np.inf)
    gate_runs.append(np.mean(near <= R0))
    never_runs.append(np.mean(np.isinf(near)))
    sites = rng.random((rng.poisson(N * 4), 2)) * 2
    points = rng.random((40, 2)) * 2
    lateral = np.min(separation(points, sites, 2.0), axis=1, initial=np.inf)
    height = rng.random(40) * thick
    film_runs.append(np.mean(np.hypot(lateral, height) <= R0))
small_c = finite_gate(N, small, R0)
check_mean(gate_runs, small_c)
check_mean(never_runs, exp(-N * small**2))
check_mean(film_runs, slow_forward)
assert abs(finite_gate(N, small, 2) - 1 + exp(-N * small**2)) < 1e-3
print(f"c(t0): infinite {1-exp(-1):.3f}, "
      f"{gate_um:.1f} um gate {finite_gate(N, gate_um, R0):.3f}, "
      f"{small:.1f} um gate {small_c:.3f}")
print(f"Never switched: {gate_um:.1f} um {exp(-N*gate_um**2):.1e}, "
      f"{small:.1f} um {exp(-N*small**2):.3f}")
print(f"c(t0) if growth through film is also {v:.1f} nm/ns: "
      f"{slow_forward:.3f}")
r_start = 0.005
start_n = 2 * R0 / (r_start + R0)
numeric = (2 * log(r_start + R0 * exp(step))
           - 2 * log(r_start + R0 * exp(-step))) / (2 * step)
assert abs(start_n - numeric) < 1e-6
print(f"Start radius {1e3*r_start:.0f} nm: exponent at t0 {start_n:.3f}")

# ---- series oxide and silicon: wall speed falls as c rises ----
# A floating metal makes the ferroelectric field depend on the mean c.
# Wall speed follows exp(-activation/field), set to v at c = 1/2.
print("NEGLECTED EFFECTS: GATE STACK")
oxide_nm, eps_ox, eps_fe, ratio = 3.0, 3.9, 200.0, 60.0
activation, band_swing = 1e8, 1.1     # V/m, V
Ps = Ps_uC * 0.01                     # C/m^2
h = thick_nm * 1e-9
series = oxide_nm * 1e-9 / (eps_ox * ratio)
print(f"SiO2 {oxide_nm:.1f} nm, eps {eps_ox:.1f}; film eps {eps_fe:.0f}; "
      f"area ratio {ratio:.0f}")
print(f"Activation field {activation/1e8:.1f} MV/cm; "
      f"silicon swing {band_swing:.1f} V")


def field(c, swing):
    lost = (2 * c - 1) * (series * Ps / const.epsilon_0 + swing / 2)
    return (drive - lost) / (h + eps_fe * series)


# Check the field by solving voltage sum and charge balance directly
balance = np.array([[h, oxide_nm * 1e-9],
                    [const.epsilon_0 * eps_fe,
                     -const.epsilon_0 * eps_ox * ratio]])
E_fe, E_ox = np.linalg.solve(balance, np.array([drive, -Ps]))
assert abs(E_fe / field(1.0, 0.0) - 1) < 1e-10
middle = field(0.5, 0.0)
print(f"Film field at c=1/2: {middle/1e8:.3f} MV/cm")
radius = np.linspace(0, 0.5, 50001)
c_r = 1 - np.exp(-pi * N * radius**2)
for label, swing in (("oxide", 0.0), ("oxide+silicon", band_swing)):
    E = field(c_r, swing)
    assert E.min() > 0
    wall = v * np.exp(-activation * (1 / E - 1 / middle))
    clock = cumulative_trapezoid(1 / wall, radius, initial=0)
    k = int(np.argmin(np.abs(radius - R0)))
    local_n = 2 * wall[k] * clock[k] / radius[k]
    numeric = (2 * log(radius[k + 5] / radius[k - 5])
               / log(clock[k + 5] / clock[k - 5]))
    assert abs(local_n - numeric) < 1e-3
    t10, t90 = np.interp([0.1, 0.9], c_r, clock)
    fit_n = log(log(0.1) / log(0.9)) / log(t90 / t10)
    assert fit_n < 2 and local_n < 2
    print(f"{label}: field {E[0]/1e8:.3f} to {E[-1]/1e8:.3f} MV/cm, "
          f"speed {wall[0]:.2f} to {wall[-1]:.2f} nm/ns")
    print(f"  63% at {1e3*clock[k]:.1f} ns; n there {local_n:.2f}, "
          f"10-90% {fit_n:.2f}")
bare = Ps / (const.epsilon_0 * eps_ox)
print(f"Oxide field at c=1: {E_ox/1e8:.2f} MV/cm; "
      f"from Ps at area ratio 1: {bare/1e8:.0f} MV/cm")

# Direct tunnelling through a trapezoidal barrier, semiclassical estimate
barrier, mass = 3.1, 0.5
s = oxide_nm * 1e-9
V_ox = E_ox * s
assert 0 < V_ox < barrier


def tunnel_term(height_eV):
    energy = height_eV * const.e
    decay = 2 * s * sqrt(2 * mass * const.m_e * energy) / const.hbar
    return energy * exp(-decay)


leak = (const.e / (2 * pi * const.h * s**2)
        * (tunnel_term(barrier - V_ox / 2) - tunnel_term(barrier + V_ox / 2)))
leak_share = leak * 1e-6 / (const.epsilon_0 * eps_ox * E_ox)
assert 0 < leak_share < 1e-3
print(f"Tunnelling: barrier {barrier:.1f} eV, mass {mass:.1f} m_e, "
      f"oxide drop {V_ox:.2f} V")
print(f"Tunnelled share of oxide charge in 1 us: {leak_share:.1e}")
hot, cool = 358.0, 300.0
hot_factor = exp(activation / middle * (1 - cool / hot))
print(f"Speed ratio {hot:.0f} K/{cool:.0f} K, activation ~ 1/T: "
      f"{hot_factor:.2f}")
resistance = 50.0
drop = peak_current * (gate_um * 1e-4)**2 * resistance
assert drop < 0.01 * drive
print(f"Peak drop in {resistance:.0f} ohm: {1e3*drop:.2f} mV")
print("ALL CHECKS PASSED")
```

Output:

```
SIMULATED GROWTH (dimensionless, v = 1)
1D pre-existing: n sim 1.00, theory 1.00; c(1) 0.917, 0.918
2D pre-existing: n sim 1.99, theory 2.00; c(1) 0.917, 0.919
3D pre-existing: n sim 2.99, theory 3.00; c(1) 0.920, 0.919
1D steady: n sim 1.99, theory 2.00; c(1) 0.916, 0.918
2D steady: n sim 2.98, theory 3.00; c(1) 0.920, 0.919
3D steady: n sim 4.01, theory 4.00; c(1) 0.919, 0.919
2D steady, squares: n sim 3.01, theory 3.00; c(1) 0.909, 0.909
2D both sources: n sim 2.40, theory 2.42; c(1) 0.918, 0.919
linear growth: 1206 phantoms, 0 of 8000 points altered
parabolic growth: 1839 phantoms, 508 of 8000 points altered
Discs touching: c lattice 0.785, random 0.544
EXAMPLE INPUTS (round, roughly typical)
Wall speed 1.0 nm/ns; film 100 nm
Nuclei N 10 /um^2; rate J 50 /(um^2 us)
Gate side 2.0 um; Ps 60 uC/cm^2; drive 5.0 V
KINETIC RESULTS
t0: pre-existing 178.4 ns, steady 267.3 ns
t 50 ns: c pre 0.0755, steady 0.0065
t 100 ns: c pre 0.2696, steady 0.0510
t 200 ns: c pre 0.7154, steady 0.3422
t 300 ns: c pre 0.9408, steady 0.7568
t 400 ns: c pre 0.9934, steady 0.9650
Peak pre: 126.2 ns, 577 A/cm^2, t*rate 0.6065
Peak steady: 233.5 ns, 528 A/cm^2, t*rate 1.0268
Both sources at 200 ns: local exponent 2.250
NEGLECTED EFFECTS: GEOMETRY (pre-existing nuclei)
c(t0): infinite 0.632, 2.0 um gate 0.599, 0.5 um gate 0.503
Never switched: 2.0 um 4.2e-18, 0.5 um 0.082
c(t0) if growth through film is also 1.0 nm/ns: 0.590
Start radius 5 nm: exponent at t0 1.945
NEGLECTED EFFECTS: GATE STACK
SiO2 3.0 nm, eps 3.9; film eps 200; area ratio 60
Activation field 1.0 MV/cm; silicon swing 1.1 V
Film field at c=1/2: 0.487 MV/cm
oxide: field 0.572 to 0.403 MV/cm, speed 1.35 to 0.65 nm/ns
  63% at 154.2 ns; n there 1.57, 10-90% 1.69
oxide+silicon: field 0.626 to 0.349 MV/cm, speed 1.57 to 0.44 nm/ns
  63% at 144.0 ns; n there 1.37, 10-90% 1.53
Oxide field at c=1: 3.24 MV/cm; from Ps at area ratio 1: 174 MV/cm
Tunnelling: barrier 3.1 eV, mass 0.5 m_e, oxide drop 0.97 V
Tunnelled share of oxide charge in 1 us: 8.7e-08
Speed ratio 358 K/300 K, activation ~ 1/T: 1.39
Peak drop in 50 ohm: 1.15 mV
ALL CHECKS PASSED
```
